# Polarisability Needed to Double a Clausius-Mossotti Permittivity from 13 to 26

## Problem

A gate insulator with a high static permittivity stores more charge at a given voltage and thickness. Consider a crystal whose relative permittivity $\varepsilon$ follows the Clausius-Mossotti relation, with $\varepsilon=13$. Let $V$ be the volume per formula unit and $\alpha$ the total static polarisability per formula unit, electronic and ionic parts together.

**(a)** Derive the Clausius-Mossotti relation for a crystal whose polarisable sites all have cubic surroundings. State where the symmetry is used.

**(b)** Show that doubling the permittivity to 26 at fixed $V$ needs an increase of only about 12 percent in $\alpha$. Find the corresponding formula for doubling an arbitrary initial $\varepsilon$, and examine its limits.

**(c)** The dipole moment per formula unit, at a fixed macroscopic field, must more than double. Explain how a small change in $\alpha$ achieves this.

**(d)** Estimate the required increase from the slope of $\varepsilon(\alpha)$ at the starting point, and explain the sign of the error. How far can $\alpha$ be raised before the linear model breaks down?

**(e)** Take $V=40$ Å$^3$ and an electronic permittivity $\varepsilon_\infty=4$, both round model values. If the electronic polarisability stays fixed, by what percentage must the ionic polarisability grow?

**(f)** What do these results imply for the use of the relation in real high-permittivity oxides?

## Solution

### (a) The local field and the permittivity

Let the macroscopic field $E$ and the polarisation $P$, the dipole moment per volume, point along $z$. The field is static and weak, so the response is linear. Each site is treated as a point dipole. A site responds to the local field $E_{\rm loc}$, which is the field of all sources except the site's own dipole.

To find $E_{\rm loc}$, draw a sphere of radius $R$ around the site. It is large compared with the lattice spacing, but small compared with the distance over which $E$ varies. Dipoles outside the sphere are far enough away to be replaced by a continuous polarisation. Dipoles inside must be treated one by one.

The macroscopic field $E$ is that of the external charges and of the whole body taken as a continuum. To keep the outer part alone, subtract the field of a uniformly polarised continuous sphere. This sphere has no volume charge, because $P$ is uniform, but it has the surface charge density $\sigma=P\cos\theta$, where $\theta$ is measured from the $z$ axis. A positive charge at angle $\theta$ pushes a test charge at the centre away from itself, which gives the field component $-\cos\theta$ times its magnitude. Hence

$$
E_{\rm sphere}=-\int\frac{P\cos\theta}{4\pi\varepsilon_0R^2}\cos\theta\,R^2\,d\Omega
=-\frac{P}{4\pi\varepsilon_0}\,2\pi\int_{-1}^{1}c^2\,dc
=-\frac{P}{3\varepsilon_0},
$$

with $c=\cos\theta$. Removing the sphere subtracts this negative field, so the outer part contributes $E+P/(3\varepsilon_0)$.

Now add the real dipoles inside. Equal dipoles $p$ along $z$, at positions $(x_j,y_j,z_j)$ relative to the site and at distances $r_j$, give

$$
E_{\rm near}=\frac{p}{4\pi\varepsilon_0}\sum_j\frac{3z_j^2-r_j^2}{r_j^5}.
$$

Let the surroundings be cubic, and take $x$, $y$ and $z$ along the cube axes. The three axes are then equivalent. The sums of $x_j^2/r_j^5$, $y_j^2/r_j^5$ and $z_j^2/r_j^5$ are then equal, and each is one third of the sum of $r_j^2/r_j^5$. The numerator therefore sums to zero, and $E_{\rm near}=0$. The transverse components contain $x_jz_j$ or $y_jz_j$ and cancel between positions related by a half-turn about the $z$ axis, which reverses $x_j$ and $y_j$ but keeps $z_j$. Every cubic surrounding has this symmetry about its cube axes. A dipole in any other direction is a sum of components along the three cube axes, and the field is linear in the dipole, so $E_{\rm near}=0$ for every direction. This is where the symmetry enters, and the result is the Lorentz local field

$$
E_{\rm loc}=E+\frac{P}{3\varepsilon_0}.
$$

The CsCl structure is an example. Seen from either kind of site, both the corner sublattice and the body-centre sublattice are cubic arrangements. Both sites feel the same $E_{\rm loc}$, even if their dipoles differ in size.

The dipole on site $i$ is $p_i=\alpha_iE_{\rm loc}$. Because the local field is common to all sites, the individual polarisabilities enter through their sum $\alpha=\sum_i\alpha_i$:

$$
P=\frac{\alpha}{V}E_{\rm loc}=\frac{\alpha}{V}\left(E+\frac{P}{3\varepsilon_0}\right).
$$

The definition of the permittivity is $P=\varepsilon_0(\varepsilon-1)E$. Inserting it on both sides gives

$$
\varepsilon_0(\varepsilon-1)E=\frac{\alpha}{V}\left(1+\frac{\varepsilon-1}{3}\right)E
=\frac{\alpha}{V}\,\frac{\varepsilon+2}{3}\,E .
$$

Dividing by $\varepsilon_0(\varepsilon+2)E$ yields the Clausius-Mossotti relation,

$$
\frac{\varepsilon-1}{\varepsilon+2}=x,\qquad x\equiv\frac{\alpha}{3\varepsilon_0V}.
$$

The dimensionless number $x$ measures the polarisability per volume.

### (b) The increase in polarisability

At the two permittivities,

$$
x_1=\frac{13-1}{13+2}=\frac{12}{15}=0.8,\qquad
x_2=\frac{26-1}{26+2}=\frac{25}{28}=0.8929 .
$$

At fixed $V$, $x$ is proportional to $\alpha$, so

$$
\frac{\alpha_2}{\alpha_1}=\frac{x_2}{x_1}=\frac{25}{28}\cdot\frac{15}{12}=\frac{125}{112}=1.116 .
$$

The increase is 11.6 percent of the initial polarisability, or about 12 percent, as was to be shown.

The condition of fixed volume matters because the relation contains the ratio $\alpha/V$. A contraction of $V$ by the same factor 1.116, at constant $\alpha$, would also double the permittivity. A change of composition or crystal structure generally alters both quantities, and then the 12 percent refers to $\alpha/V$.

For an arbitrary initial value $\varepsilon$ and final value $2\varepsilon$,

$$
\frac{\alpha_2}{\alpha_1}=\frac{2\varepsilon-1}{2\varepsilon+2}\cdot\frac{\varepsilon+2}{\varepsilon-1}
=\frac{2\varepsilon^2+3\varepsilon-2}{2\varepsilon^2-2}.
$$

Subtracting 1 removes the terms $2\varepsilon^2-2$ from the numerator and leaves

$$
\frac{\alpha_2-\alpha_1}{\alpha_1}=\frac{3\varepsilon}{2(\varepsilon^2-1)} .
$$

For $\varepsilon=13$ this is $39/336$, which is again 11.6 percent. For $\varepsilon\gg1$ it approaches $3/(2\varepsilon)$: the higher the permittivity already is, the smaller the relative change that doubles it. As $\varepsilon\to1$ the expression diverges. A nearly unpolarisable medium has very little $\alpha$ to begin with, and a finite permittivity of about 2 requires a finite $\alpha$, so the relative increase is enormous. The small answer in this problem thus belongs to the regime of large $\varepsilon$.

### (c) Where the factor of two comes from

At fixed $E$ the dipole moment per formula unit is $PV=\varepsilon_0(\varepsilon-1)VE$. It grows by the factor

$$
\frac{26-1}{13-1}=\frac{25}{12}=2.083 .
$$

The same moment equals $\alpha E_{\rm loc}$. The local field follows from part (a):

$$
\frac{E_{\rm loc}}{E}=1+\frac{P}{3\varepsilon_0E}=1+\frac{\varepsilon-1}{3}=\frac{\varepsilon+2}{3}.
$$

This ratio is $15/3=5$ at the start and $28/3=9.33$ at the end, a growth by the factor $28/15=1.867$. The two factors combine to

$$
\frac{\alpha_2}{\alpha_1}\cdot\frac{E_{\rm loc,2}}{E_{\rm loc,1}}
=\frac{125}{112}\cdot\frac{28}{15}=\frac{25}{12},
$$

or numerically $1.116\times1.867=2.083$. Most of the growth comes from the local field. A slightly more polarisable site makes a larger dipole, this dipole strengthens the field at the other sites, and their dipoles grow in turn.

The feedback can be written as a series. Solving the equation for $P$ in part (a) by repeated substitution gives, for $x<1$,

$$
P=\frac{\alpha E}{V}\left(1+x+x^2+\dots\right)=\frac{\alpha E}{V}\,\frac{1}{1-x}.
$$

The first term is the response to the macroscopic field alone, and each further term is the response to the dipole field produced by the previous one. With $x$ near 0.8 or 0.9 the series converges slowly, and its sum is sensitive to $x$.

If the local field were equal to $E$, the relation would be $\varepsilon-1=\alpha/(\varepsilon_0V)$. The polarisability itself would then have to grow by the full factor 2.083. In the dilute limit $x\ll1$ the Clausius-Mossotti relation reduces to this form, because the series is then dominated by its first term.

### (d) The slope estimate and the end of the linear model

Solve the Clausius-Mossotti relation for $\varepsilon$. From $\varepsilon-1=x\varepsilon+2x$ one has $\varepsilon(1-x)=1+2x$, so

$$
\varepsilon=\frac{1+2x}{1-x},\qquad
\frac{d\varepsilon}{dx}=\frac{2(1-x)+(1+2x)}{(1-x)^2}=\frac{3}{(1-x)^2}.
$$

Since $1-x=3/(\varepsilon+2)$, the derivative equals $(\varepsilon+2)^2/3$. The relative change of $\varepsilon$ per relative change of $\alpha$, at fixed $V$, is therefore

$$
s\equiv\frac{\alpha}{\varepsilon}\frac{d\varepsilon}{d\alpha}
=\frac{x}{\varepsilon}\frac{d\varepsilon}{dx}
=\frac{1}{\varepsilon}\,\frac{\varepsilon-1}{\varepsilon+2}\,\frac{(\varepsilon+2)^2}{3}
=\frac{(\varepsilon-1)(\varepsilon+2)}{3\varepsilon}.
$$

At $\varepsilon=13$ this gives $s=12\times15/39=4.62$. Doubling means a relative change of 100 percent in $\varepsilon$, so the slope estimate is

$$
\frac{\Delta\alpha}{\alpha_1}\approx\frac{100\ \text{percent}}{4.615}=21.7\ \text{percent}.
$$

This is nearly twice the correct 11.6 percent. The sign of the error follows from the second derivative, $d^2\varepsilon/dx^2=6/(1-x)^3$, which is positive for $x<1$. The curve bends upwards and lies above its tangent, so it reaches 26 at a smaller $\alpha$ than the tangent does. The sensitivity rises along the way and is $s=25\times28/78=8.97$ at the end point. A doubling is too large a step for a linear estimate here.

The permittivity diverges at $x=1$. Starting from $x_1=0.8$, this happens at

$$
\frac{\alpha_{\rm c}}{\alpha_1}=\frac{1}{0.8}=1.25,
$$

which is 25 percent above the initial polarisability. The required 11.6 percent thus covers almost half of the distance to the divergence. This is the upper limit of the linear model, and it is reached only if the crystal does not become unstable in another way first.

The energy shows what happens at this point. Set $E=0$ and give each formula unit a total dipole $p$, shared among its sites in proportion to their polarisabilities, $p_i=\alpha_ip/\alpha$. Creating these dipoles costs the elastic energy $\sum_ip_i^2/(2\alpha_i)=p^2/(2\alpha)$. The dipoles also lie in each other's field $P/(3\varepsilon_0)=p/(3\varepsilon_0V)$. Their mutual energy is minus one half of $p$ times this field, where the half prevents each pair from being counted twice. The total per formula unit is

$$
u=\frac{p^2}{2\alpha}-\frac{p^2}{6\varepsilon_0V}=\frac{p^2}{2\alpha}(1-x).
$$

For $x<1$ the unpolarised state has a lower energy than any uniformly polarised one. At $x=1$ a uniform polarisation costs nothing, and for $x>1$ it lowers the energy, so the unpolarised crystal is unstable. The formula then returns a negative $\varepsilon$, which does not describe a stable linear dielectric. Terms beyond $p^2$ are needed to determine the polarisation that actually develops.

Patterns in which the dipoles alternate in direction must be checked separately, because their local field is not $P/(3\varepsilon_0)$. Take a simple cubic lattice with all the polarisability on one site, and let chains of parallel dipoles point alternately up and down. The field at each dipole is then $0.426\,p/(\varepsilon_0V)$ instead of $0.333\,p/(\varepsilon_0V)$, and the unpolarised state becomes unstable at $x=0.333/0.426=0.78$. In this point-dipole model such a crystal could not even reach $\varepsilon=13$. The limit of 25 percent therefore applies to crystals in which the uniform polarisation is the first to become unstable.

### (e) Electronic and ionic parts

The total polarisability has two contributions. The electron clouds shift relative to the nuclei, which gives $\alpha_{\rm el}$. The positive and negative ions also shift relative to each other. In a simple model with ionic charges $\pm q$ and a short-range spring constant $K$, a relative displacement $w$ satisfies $Kw=qE_{\rm loc}$. The dipole is $qw=(q^2/K)E_{\rm loc}$, so $\alpha_{\rm ion}=q^2/K$.

The permittivity $\varepsilon_\infty$ is measured at frequencies too high for the ions to follow but still well below the electronic excitations. Then $\alpha_{\rm el}$ acts alone. Assuming that both parts respond to the same Lorentz field and that their polarisabilities add,

$$
x_{\rm el}=\frac{\varepsilon_\infty-1}{\varepsilon_\infty+2}=\frac{4-1}{4+2}=0.5,\qquad
x_{\rm ion}=x-x_{\rm el}.
$$

It is the polarisabilities that add here. The permittivities that each part would give alone do not, because each part also responds to the field of the dipoles created by the other. The static permittivity can still be written as $\varepsilon_\infty$ plus an ionic term if this coupling is absorbed into the charge and the spring constant: $\varepsilon=\varepsilon_\infty+Z^{*2}/(\varepsilon_0VK_{\rm TO})$, with the effective charge $Z^*=q(\varepsilon_\infty+2)/3$ and the transverse-optical stiffness $K_{\rm TO}=K-q^2(\varepsilon_\infty+2)/(9\varepsilon_0V)$.

For concrete values, use the polarisability volume $a=\alpha/(4\pi\varepsilon_0)$. From $x=\alpha/(3\varepsilon_0V)=4\pi a/(3V)$ one obtains $a=3Vx/(4\pi)$. With $V=40$ Å$^3$,

$$
a_1=\frac{3\times40\times0.8}{4\pi}\ \text{Å}^3=7.64\ \text{Å}^3,\qquad
a_2=\frac{3\times40\times0.8929}{4\pi}\ \text{Å}^3=8.53\ \text{Å}^3 .
$$

In SI units these are $\alpha_1=8.50\times10^{-40}$ and $\alpha_2=9.49\times10^{-40}$ C m$^2$/V. The electronic part is $a_{\rm el}=3\times40\times0.5/(4\pi)$ Å$^3=4.77$ Å$^3$. The ionic part is the remainder:

- at $\varepsilon=13$: $7.64-4.77$, which is 2.86 Å$^3$ before rounding of the terms;
- at $\varepsilon=26$: $8.53-4.77$, which is 3.75 Å$^3$ in the same way.

The relative growth of the ionic part does not depend on $V$:

$$
\frac{\Delta\alpha_{\rm ion}}{\alpha_{\rm ion,1}}=\frac{x_2-x_1}{x_1-x_{\rm el}}
=\frac{0.8929-0.8}{0.8-0.5}=0.31 .
$$

The ionic polarisability must grow by 31 percent. The absolute increase is the same as before, but it is now compared with a smaller initial quantity. In the spring model with fixed $q$, the short-range constant $K$ would have to fall by a factor of 1.31. The stiffness $K_{\rm TO}$, which sets the observable transverse-optical frequency, falls much more, by $(26-4)/(13-4)=2.44$, so that frequency drops by a factor of 1.56. The statement "12 percent" therefore refers to the total polarisability and should not be read as the change required of the ions.

### (f) Use in real oxides

The first implication concerns accuracy. For small errors, the relative error of $\varepsilon$ is $s$ times that of $\alpha/V$. To first order, an error of 1 percent in $\alpha/V$ becomes about 4.6 percent at $\varepsilon=13$ and about 9 percent at $\varepsilon=26$. Because the curve bends upwards, the actual shifts at $\varepsilon=26$ are $+9.8$ and $-8.3$ percent. Adding tabulated ionic polarisabilities is thus a delicate way to predict a high permittivity, even where the relation holds. In the opposite direction the sensitivity helps: a measured $\varepsilon$ fixes the model's $\alpha/V$ closely.

The second implication concerns the local field. Write the field that a sublattice with polarisation $P$ adds at a given point as $LP/\varepsilon_0$. Cubic surroundings give $L=1/3$. In a cubic perovskite, the oxygen ions sit at the face centres of a cube with one kind of cation at its corners. Seen from a face centre, the direction normal to the face is not equivalent to the two directions within it, and the cancellation in part (a) fails.

The size of the effect can be found by an Ewald sum. This method splits the slowly converging dipole sum into a short-range part, added up over lattice points, and a smooth part, added up over reciprocal lattice vectors. The zero reciprocal vector is left out because the macroscopic field is counted separately. For corner dipoles normal to the face, the sum gives $L=-0.356$ at the face centre, compared with $0.333$ at a corner or at the body centre. The four nearest corner dipoles lie beside the face centre, in the plane perpendicular to their moments, where a dipole's field points against its moment. The complete sum, with all the more distant dipoles, is negative as well. For corner dipoles lying within the face the value is $L=0.678$. The larger deviation comes from the other cation: each oxygen sits at the midpoint of an edge of that cation's cube, and for dipoles along this edge $L=2.73$, about eight times the Lorentz value. As a model illustration, fix the total at $x=0.5$, where the relation gives $\varepsilon=4$. The coupled point dipoles give $\varepsilon=4.07$ if the corner cation carries 40 percent of $\alpha$, each oxygen 20 percent and the other cation nothing. They give $\varepsilon=7.9$ if the shares are 10, 25 and 15 percent.

Different sites then feel different local fields, and the permittivity no longer depends on the sum of the polarisabilities alone. One can still insert a measured $\varepsilon$ into the Clausius-Mossotti relation and call the result an effective polarisability. The factor $125/112$ then describes this effective quantity, which need not be the sum of the actual site polarisabilities. The same caution applies to oxides of low symmetry and to those with strongly covalent bonds, where the charge is not well represented by separate point dipoles.

Numerical values quoted here were computed with a short program.
